# What the large Curie constant of BaTiO3 says about its dipoles: test program

```python
"""
Result under test: independent rigid two-site dipoles obey
C_rigid = P0^2 v/(eps0 k).
A larger Curie constant C means that polarization costs less entropy. Soft
displacements can give this, but so can correlated rigid dipoles.
Symbols: P0 saturated polarization, v cell volume, T0 Curie-Weiss temperature,
a = A/J for a site energy A u^2/2 + B u^4/4 with mean-field coupling J.
Site-model units: energy J^2/B, displacement sqrt(J/B), k = 1.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0, k as kB, e as qe
from scipy.optimize import brentq

# Rough BaTiO3 inputs
edge = 0.4e-9
v = edge**3
P_room = 0.26
C_obs = 1.5e5
T0 = 390.0
T_room = 300.0
gap = 10.0
C_rigid = P_room**2 * v / (eps0 * kB)
R_obs = C_obs / C_rigid


# Rigid two-site dipoles with electronic polarizability, solved numerically
def dressed_polarization(T, E, P_bare=0.156, chi_e=4.0, gamma=0.1):
    def total(F):
        return P_bare * np.tanh(P_bare * v * F / (kB * T)) + eps0 * chi_e * F

    def mismatch(F):
        return F - E - gamma * total(F) / eps0
    low = 0.0 if E > 0 else 1e6
    return total(brentq(mismatch, low, 1e12))


field = 1e3
background = 4.0 / (1 - 0.1 * 4.0)
inverse = [1 / (dressed_polarization(T, field) / (eps0 * field) - background)
           for T in (4000.0, 6000.0)]
C_dressed = 2000.0 / (inverse[1] - inverse[0])
P_saturated = dressed_polarization(10.0, 0.0)
assert np.isclose(C_dressed, P_saturated**2 * v / (eps0 * kB), rtol=1e-4)


# Direction sets: zero-field response divided by squared saturation
def direction_ratio(nz, weight):
    h = 1e-3
    boltz = weight * np.exp(h * nz)
    return np.sum(nz * boltz) / np.sum(boltz) / h / np.max(nz)**2


two = direction_ratio(np.array([1.0, -1.0]), np.ones(2))
eight = direction_ratio(np.array([1.0] * 4 + [-1.0] * 4) / np.sqrt(3),
                        np.ones(8))
six = direction_ratio(np.array([1.0, -1.0, 0, 0, 0, 0]), np.ones(6))
cosines, gauss_w = np.polynomial.legendre.leggauss(40)
h_small = 1e-3
boltz = gauss_w * np.exp(h_small * cosines)
free = np.sum(cosines * boltz) / np.sum(boltz) / h_small
assert np.allclose([two, eight, six, free], [1, 1, 1/3, 1/3], rtol=1e-5)


# Site model: inverse susceptibility by quadrature, n components
def site_inverse(a, T, n=1):
    vmin = -a * a / 4 if a < 0 else 0.0
    rmax = np.sqrt(-a + np.sqrt(a * a + 4 * (40 * T + vmin)))
    r = np.linspace(0, rmax, 4001)
    w = np.exp(-(a * r**2 / 2 + r**4 / 4 - vmin) / T) * r**(n - 1)
    w[0] *= 0.5
    return T * n * np.sum(w) / np.sum(r**2 * w)


def site_T0(a, n=1):
    return brentq(lambda T: site_inverse(a, T, n) - 1,
                  0.01 * (1 - a), 10 * (1 + abs(a)))


def site_slope(a, T, n=1):
    return (site_inverse(a, 1.001 * T, n)
            - site_inverse(a, 0.999 * T, n)) / (0.002 * T)


def site_ratio(a, n=1):
    return 1 / (site_slope(a, site_T0(a, n), n) * (1 - a))


u_grid = np.linspace(0, 1, 100001)
u_min = u_grid[np.argmin((0.9 - 1) * u_grid**2 / 2 + u_grid**4 / 4)]
assert np.isclose(u_min**2, 1 - 0.9, rtol=1e-3)
a_test = 0.998
leading = a_test / (1 - a_test)
assert abs(site_ratio(a_test) - leading / 3 - 10 / 9) < 0.05
assert np.isclose(site_ratio(a_test, 3), leading / 5, rtol=0.02)
assert abs(site_ratio(-200.0) - 1) < 0.03
assert abs(site_ratio(-200.0, 3) - 1 / 3) < 0.02
scan = [-200.0, -50.0, -20.0, -10.0, -5.0, -3.0, -2.0, -1.0, -0.5, 0.0]
assert max(site_ratio(a) for a in scan) < 1


# Entropy cost of a displacement, from the canonical distribution
def site_state(a, T, h):
    u = np.linspace(-8, 8, 64001)
    energy = a * u**2 / 2 + u**4 / 4 - h * u
    low = energy.min()
    w = np.exp(-(energy - low) / T)
    Z = np.sum(w)
    entropy = np.sum((energy - low) * w) / Z / T + np.log(Z * (u[1] - u[0]))
    return np.sum(u * w) / Z, entropy


for a in (0.9, -5.0):
    T = site_T0(a)
    mean_u, S_h = site_state(a, T, 0.01 * np.sqrt(T))
    S_0 = site_state(a, T, 0.0)[1]
    assert np.isclose(S_h - S_0, -mean_u**2 * site_slope(a, T) / 2, rtol=0.01)

a_match = brentq(lambda a: site_ratio(a) - R_obs, 0.3, 0.99)
a_match3 = brentq(lambda a: site_ratio(a, 3) - R_obs, 0.3, 0.99)
T_match = site_T0(a_match)
depth = (1 - a_match)**2 / 4
site_bend = (site_slope(a_match, T_match * (T0 + 100) / T0)
             / site_slope(a_match, T_match))

# Rigid model's own room-temperature order
m = brentq(lambda x: x - np.tanh(x * T0 / T_room), 0.1, 1.0)
C_rigid_room = C_rigid / m**2
S_rigid = ((1 + m) * np.log(1 + m) + (1 - m) * np.log(1 - m)) / 2
n_spin = 200000
n_up = round(n_spin * (1 + m) / 2)
log_count = float(sp.loggamma(n_spin + 1).evalf()
                  - sp.loggamma(n_up + 1).evalf()
                  - sp.loggamma(n_spin - n_up + 1).evalf())
assert abs(np.log(2) - log_count / n_spin - S_rigid) < 1e-3

# First-order Landau energy through P_room and the chosen Tc - T0
alpha_T = 1 / (eps0 * C_obs)
alpha_c = alpha_T * gap
alpha_room = alpha_T * (T_room - T0)
quad = 3 / (16 * alpha_c) * P_room**4
b = (P_room**2 + np.sqrt(P_room**4 - 4 * quad * alpha_room)) / (2 * quad)
beta, gam = -b, 3 * b**2 / (16 * alpha_c)
P_grid = np.linspace(0, 0.6, 600001)


def landau_min(T):
    G = (alpha_T * (T - T0) * P_grid**2 / 2 + beta * P_grid**4 / 4
         + gam * P_grid**6 / 6)
    i = np.argmin(G)
    return P_grid[i], G[i]


assert abs(landau_min(T_room)[0] - P_room) < 1e-4
P_jump = landau_min(T0 + gap - 0.05)[0]
assert P_jump > 0.05 and landau_min(T0 + gap + 0.05)[0] == 0
P_zero = landau_min(0.0)[0]
R_zero = C_obs * eps0 * kB / (P_zero**2 * v)
S_landau = P_room**2 * v / (2 * eps0 * C_obs * kB)
S_numeric = (landau_min(T_room + 1)[1] - landau_min(T_room - 1)[1]) / 2
assert np.isclose(S_numeric * v / kB, S_landau, rtol=1e-3)

# Rigid dipoles correlated in chains: transfer matrix against closed form
x = brentq(lambda y: np.exp(y) / (1 + y) - R_obs, 0.1, 10)
K_chain = x * T0 / 2


def chain_inverse(T):
    K, h = K_chain / T, 1e-3

    def log_eig(f):
        M = [[np.exp(K + f), np.exp(-K)], [np.exp(-K), np.exp(K - f)]]
        return np.log(np.linalg.eigvalsh(np.array(M))[-1])
    return T * h**2 / (log_eig(h) + log_eig(-h) - 2 * log_eig(0.0))


def chain_slope(T):
    return (chain_inverse(T + 1) - chain_inverse(T - 1)) / 2


assert np.isclose(1 / chain_slope(T0), np.exp(x) / (1 + x), rtol=2e-3)
chain_bend = chain_slope(T0 + 100) / chain_slope(T0)

# Thermal expansion: free slope against constant-volume slope
Qh, bulk, expansion = 0.02, 1.3e11, 3e-5
P, T, eta, av, K, Q, ex = sp.symbols('P T eta av K Q ex')
F = av * T * P**2 / 2 - K * Q * eta * P**2 + K * (eta - ex * T)**2 / 2
F_free = F.subs(eta, sp.solve(sp.diff(F, eta), eta)[0])
slope_free = sp.diff(F_free, P, 2, T).subs(P, 0)
assert sp.simplify(slope_free - (av - 2 * K * Q * ex)) == 0
C_volume = 1 / (1 / C_obs + 2 * eps0 * bulk * Qh * expansion)

# Quantum statistics of the local mode: growth of <u^2> with temperature
mode = 0.025 * qe
y = mode / (2 * kB * T0)
quantum = (y / np.sinh(y))**2


def mean_square(T):
    return mode / 2 / np.tanh(mode / (2 * kB * T))


assert np.isclose((mean_square(T0 + 1) - mean_square(T0 - 1)) / (2 * kB),
                  quantum, rtol=1e-4)

print(f"Cell edge (rough): {edge*1e9:.2f} nm; volume {v*1e27:.4f} nm^3")
print(f"Polarization at 300 K (rough): {P_room*100:.1f} uC/cm2")
print(f"Observed Curie constant (rough): {C_obs:.0f} K")
print(f"T0 (rough): {T0:.0f} K; Tc - T0 (rough): {gap:.0f} K")
print(f"Dipole moment per cell: {P_room*v:.3e} C m")
print(f"Moment / (e x 1 nm): {P_room*v/qe*1e9:.4f}")
print(f"C_rigid, two-site: {two*C_rigid:.0f} K")
print(f"C_rigid, eight-site tetragonal: {eight*C_rigid:.0f} K")
print(f"C_rigid, six-site: {six*C_rigid:.0f} K")
print(f"C_rigid, freely turning: {free*C_rigid:.0f} K")
print(f"Ratio R = C/C_rigid: {R_obs:.2f}")
print(f"P0 needed for rigid C = observed: {P_room*R_obs**0.5*100:.1f} uC/cm2")
print(f"Dressed test: P0 {P_saturated:.4f} C/m^2, C {C_dressed:.0f} K")
print(f"Rigid mean-field order m at 300 K: {m:.3f}")
print(f"Rigid P0 corrected for m: {P_room/m*100:.1f} uC/cm2")
print(f"C_rigid corrected for m: {C_rigid_room:.0f} K")
print(f"Ratio after this correction: {C_obs/C_rigid_room:.2f}")
print(f"Landau beta: {beta:.3e} J m^5/C^4; gamma: {gam:.3e} J m^9/C^6")
print(f"Landau P just below Tc: {P_jump*100:.1f} uC/cm2")
print(f"Landau P extrapolated to 0 K: {P_zero*100:.1f} uC/cm2")
print(f"Ratio R with that P: {R_zero:.2f}")
print(f"Entropy loss per cell at 300 K, Landau: {S_landau:.3f} k")
print(f"Entropy loss, rigid dipoles at m: {S_rigid:.3f} k")
print(f"Entropy loss, rigid dipoles saturated: {np.log(2):.3f} k")
for a in (-200.0, -5.0, -1.0, 0.0, 0.5, 0.8, 0.9, 0.95):
    print(f"Site model A/J = {a:7.2f}: R = {site_ratio(a):.3f}")
print(f"A/J for R if P_room were saturated, one component: {a_match:.3f}")
print(f"A/J for R if P_room were saturated, three components: {a_match3:.3f}")
print(f"Matched model, kT0 / uniform well depth: {T_match/depth:.1f}")
print(f"Matched model, slope of 1/chi at T0+100 K / at T0: {site_bend:.3f}")
print(f"Chain x = 2K/kT0 imitating R: {x:.3f}")
print(f"Chain coupling K: {K_chain*kB/qe*1e3:.1f} meV")
print(f"Thermal energy kT0: {kB*T0/qe*1e3:.1f} meV")
print(f"Chain correlation sum exp(x) at T0: {np.exp(x):.1f} dipoles")
print(f"Chain, slope of 1/chi at T0+100 K / at T0: {chain_bend:.3f}")
print(f"Hydrostatic electrostriction (rough): {Qh:.3f} m^4/C^2")
print(f"Bulk modulus (rough): {bulk/1e9:.0f} GPa")
print(f"Volume expansion (rough): {expansion:.1e} 1/K")
print(f"Curie constant at constant volume: {C_volume:.0f} K")
print(f"Constant-volume C / C_rigid: {C_volume/C_rigid:.2f}")
print(f"Constant-volume C / m-corrected C_rigid: {C_volume/C_rigid_room:.2f}")
print(f"Local mode quantum (rough): {mode/qe*1e3:.0f} meV")
print(f"Quantum factor on harmonic mean-square growth at T0: {quantum:.3f}")
print("OK")
```

It prints:

```
Cell edge (rough): 0.40 nm; volume 0.0640 nm^3
Polarization at 300 K (rough): 26.0 uC/cm2
Observed Curie constant (rough): 150000 K
T0 (rough): 390 K; Tc - T0 (rough): 10 K
Dipole moment per cell: 1.664e-29 C m
Moment / (e x 1 nm): 0.1039
C_rigid, two-site: 35391 K
C_rigid, eight-site tetragonal: 35391 K
C_rigid, six-site: 11797 K
C_rigid, freely turning: 11797 K
Ratio R = C/C_rigid: 4.24
P0 needed for rigid C = observed: 53.5 uC/cm2
Dressed test: P0 0.2600 C/m^2, C 35391 K
Rigid mean-field order m at 300 K: 0.752
Rigid P0 corrected for m: 34.6 uC/cm2
C_rigid corrected for m: 62574 K
Ratio after this correction: 2.40
Landau beta: -1.124e+09 J m^5/C^4; gamma: 3.145e+10 J m^9/C^6
Landau P just below Tc: 16.4 uC/cm2
Landau P extrapolated to 0 K: 34.1 uC/cm2
Ratio R with that P: 2.47
Entropy loss per cell at 300 K, Landau: 0.118 k
Entropy loss, rigid dipoles at m: 0.318 k
Entropy loss, rigid dipoles saturated: 0.693 k
Site model A/J = -200.00: R = 0.985
Site model A/J =   -5.00: R = 0.666
Site model A/J =   -1.00: R = 0.732
Site model A/J =    0.00: R = 0.914
Site model A/J =    0.50: R = 1.280
Site model A/J =    0.80: R = 2.335
Site model A/J =    0.90: R = 4.039
Site model A/J =    0.95: R = 7.401
A/J for R if P_room were saturated, one component: 0.906
A/J for R if P_room were saturated, three components: 0.949
Matched model, kT0 / uniform well depth: 14.9
Matched model, slope of 1/chi at T0+100 K / at T0: 0.951
Chain x = 2K/kT0 imitating R: 2.772
Chain coupling K: 46.6 meV
Thermal energy kT0: 33.6 meV
Chain correlation sum exp(x) at T0: 16.0 dipoles
Chain, slope of 1/chi at T0+100 K / at T0: 1.497
Hydrostatic electrostriction (rough): 0.020 m^4/C^2
Bulk modulus (rough): 130 GPa
Volume expansion (rough): 3.0e-05 1/K
Curie constant at constant volume: 124256 K
Constant-volume C / C_rigid: 3.51
Constant-volume C / m-corrected C_rigid: 1.99
Local mode quantum (rough): 25 meV
Quantum factor on harmonic mean-square growth at T0: 0.955
OK
```
